# Diffusion of Total Water in Silica with Immobile Hydroxyl: a program that tests the result

```python
"""
Total-water diffusion in silica with H2O + bridging O <-> 2 OH.

Result under test: for independent, immobile hydroxyls in local equilibrium,
  D_eff = D_m * (1 - 1/s),  s = sqrt(1 + 16 C/kappa),
which tends to 8 D_m C/kappa when nearly all water is hydroxyl.
Symbols: m = molecular water, H = hydroxyl, C = m + H/2 = total water,
kappa = K*N = H^2/m, N = bridging-oxygen density, D_m and D_H = diffusivities
of molecules and hydroxyls, k_f and k_b = forward and backward rate constants.
Concentrations are in cm^-3, lengths in um, times in s.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

N = 5e22
K = 0.2
kappa = K * N
D_m = 1.0
D_H = 1e-5
k_f = 100.0
k_b = k_f / kappa
C_s = 2e19
t_end = 3600.0


def s_factor(C, kap=kappa):
    return np.sqrt(1 + 16 * C / kap)


def equilibrium(C, K_eq, N_ox, depletion=False):
    """Numerical root of mass action plus conservation; returns m, H."""
    def molecular(H):
        oxygen = N_ox - H / 2 if depletion else N_ox
        return H**2 / (K_eq * oxygen)

    def balance(x):
        H = 2 * C * x
        return (molecular(H) + H / 2) / C - 1
    x = brentq(balance, 0.0, 1.0, xtol=1e-15, rtol=1e-15)
    return molecular(2 * C * x), 2 * C * x


def numerical_slope(C, K_eq, N_ox, depletion=False):
    h = 1e-3 * C
    upper = equilibrium(C + h, K_eq, N_ox, depletion)[0]
    lower = equilibrium(C - h, K_eq, N_ox, depletion)[0]
    return (upper - lower) / (2 * h)


# Configuration sums: independent hydroxyls against permanently bound pairs.
def log_binomial(sites, n):
    return gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)


def mean_molecules(total, weight, bound, sites=1e8):
    n = np.arange(total + 1)
    reacted = total - n
    particles = reacted if bound else 2 * reacted
    logw = (log_binomial(sites, n) + log_binomial(sites, particles)
            + reacted * np.log(weight))
    p = np.exp(logw - logw.max())
    return np.sum(n * p) / np.sum(p)


def counted_slope(total, weight, bound):
    return (mean_molecules(total + 1, weight, bound)
            - mean_molecules(total - 1, weight, bound)) / 2


w_free, w_bound = 1e-3, 9.0
kappa_count = 1e8 * w_free
count_rows = []
for total in (250, 1000):
    free = counted_slope(total, w_free, False)
    bound = counted_slope(total, w_bound, True)
    predicted = 1 - 1 / s_factor(total, kappa_count)
    # Finite particle number gives relative errors of order 1/H.
    assert abs(free / predicted - 1) < 5e-3
    assert abs(bound * (1 + w_bound) - 1) < 1e-3
    count_rows.append((total, free, predicted, bound))

# Effective diffusivity from numerical equilibrium, over all regimes.
for C in (1e17, 1e19, 1e21, 1e22, 1e23):
    slope = numerical_slope(C, K, N)
    assert abs(slope / (1 - 1 / s_factor(C)) - 1) < 1e-5

C_small = 1e-4 * kappa
coef_speciation = (numerical_slope(C_small, K, N)
                   / (8 * C_small / kappa) - 1) / 1e-4
assert abs(coef_speciation + 12) < 0.05

# Oxygen depletion, with K large enough for its correction to be visible.
K_large = 100.0
C_small = 1e-4 * N
coef_oxygen = (numerical_slope(C_small, K_large, N, True)
               / (8 * C_small / (K_large * N)) - 1) / 1e-4
coef_oxygen_pred = 1.5 - 12 / K_large
assert abs(coef_oxygen - coef_oxygen_pred) < 0.01


# Relaxation of a sinusoidal disturbance in the two-species kinetics.
def slow_rate(C, q2, D_hyd):
    H = equilibrium(C, K, N)[1]
    matrix = np.array([
        [-D_m * q2 - k_f, 2 * k_b * H],
        [2 * k_f, -4 * k_b * H - D_hyd * q2]])
    return np.min(-np.linalg.eigvals(matrix).real)


for C in (1e18, 2e19, 1e21, 1e22):
    for D_hyd in (0.0, D_H, 0.3):
        q2 = 1e-6 * k_f / D_m
        s = s_factor(C)
        expected = D_m * (1 - 1 / s) + D_hyd / s
        assert abs(slow_rate(C, q2, D_hyd) / q2 / expected - 1) < 1e-3

s = s_factor(C_s)
q2_fast = k_f * s / D_m
rate_ratio = slow_rate(C_s, q2_fast, 0.0) / (q2_fast * D_m * (1 - 1 / s))
assert abs(rate_ratio - 0.5) < 0.01

# Similarity profile for D proportional to C, integrated from the front.
y0 = 1e-4
u_start = y0 / 2 - y0**2 / 8
flux_start = -(y0 / 4 - 3 * y0**2 / 16)
similarity = solve_ivp(
    lambda eta, v: [v[1] / v[0], -eta * v[1] / (2 * v[0])],
    (1 - y0, 0), [u_start, flux_start], rtol=1e-10, atol=1e-13,
    dense_output=True)
assert similarity.success
eta_front = 1 / np.sqrt(similarity.y[0, -1])
uptake_coef = -2 * eta_front**3 * similarity.y[1, -1]


def similarity_u(eta):
    z = eta / eta_front
    if z >= 1 - y0:
        return max(0.0, eta_front**2 * (1 - z) / 2)
    return eta_front**2 * similarity.sol(z)[0]


# Nonlinear two-species transport; the effective diffusivity is not used.
def simulate(surface_C, cells=320, length=16.0):
    dx = length / cells
    x = (np.arange(cells) + 0.5) * dx
    m_surf, H_surf = equilibrium(surface_C, K, N)

    def divergence(c, c_surf, D):
        flux = np.zeros(cells + 1)
        flux[0] = 2 * D * (c_surf - c[0]) / dx
        flux[1:-1] = -D * np.diff(c) / dx
        return -np.diff(flux) / dx

    def rhs(t, state):
        m, H = state[0::2], state[1::2]
        # abs guards against solver roundoff below zero in dry glass.
        reaction = k_f * m - k_b * H * np.abs(H)
        out = np.empty_like(state)
        out[0::2] = divergence(m, m_surf, D_m) - reaction
        out[1::2] = divergence(H, H_surf, D_H) + 2 * reaction
        return out

    run = solve_ivp(rhs, (0, t_end), np.zeros(2 * cells), method="LSODA",
                    t_eval=[t_end], rtol=1e-6, atol=1e-8 * surface_C,
                    lband=2, uband=2)
    assert run.success
    total = run.y[0::2, -1] + run.y[1::2, -1] / 2
    return x, total, np.sum(total) * dx


D_s = 8 * D_m * C_s / kappa
depth_unit = np.sqrt(D_s * t_end)
x, profile, uptake = simulate(C_s)
uptake_pred = uptake_coef * C_s * depth_unit
# The linear law omits known corrections of about one percent here.
assert abs(uptake / uptake_pred - 1) < 0.02
half_sim = np.interp(-C_s / 2, -profile, x)
half_pred = depth_unit * brentq(
    lambda eta: similarity_u(eta) - 0.5, 0, eta_front)
assert abs(half_sim / half_pred - 1) < 0.02
profile_rows = []
for depth in (3.0, 6.0, 9.0):
    simulated = np.interp(depth, x, profile) / C_s
    predicted = similarity_u(depth / depth_unit)
    assert abs(simulated - predicted) < 0.02
    profile_rows.append((depth, simulated, predicted))
beyond = np.interp(1.1 * eta_front * depth_unit, x, profile) / C_s
assert beyond < 0.01
uptake_low = simulate(C_s / 4)[2]
exponent = np.log(uptake / uptake_low) / np.log(4)
assert abs(exponent - 1.5) < 0.02

print(f"Bridging-oxygen density N = {N:.2e} cm^-3; K = {K:.2f}")
print(f"kappa = {kappa:.3e} cm^-3")
print(f"D_m = {D_m:.2f} um^2/s; D_H = {D_H:.1e} um^2/s")
print(f"k_f = {k_f:.1f} s^-1; k_b = {k_b:.2e} cm^3/s")
print(f"Trapping length sqrt(D_m/k_f) = {np.sqrt(D_m/k_f):.3f} um")
print(f"Lower crossover C = {kappa*D_H/(8*D_m):.3e} cm^-3")
print(f"Upper scale kappa/12 = {kappa/12:.3e} cm^-3")
print("Configuration sums: dm/dC, dimensionless")
print(f"Independent: kappa = {kappa_count:.1e}; bound: K_p = {w_bound:.1f}")
print("total molecules | independent | formula | bound pairs")
for total, free, predicted, bound in count_rows:
    print(f"{total:5d} | {free:.5f} | {predicted:.5f} | {bound:.5f}")
print("C, H, m in cm^-3; D values in um^2/s")
print("C | H | m | D immobile OH | D with D_H | linear law")
for C in (1e16, 1e18, 2e19, 1e20, 1e21, 1e22):
    m, H = equilibrium(C, K, N)
    s = s_factor(C)
    D_imm = D_m * (1 - 1 / s)
    print(f"{C:.1e} | {H:.3e} | {m:.3e} | {D_imm:.3e} | "
          f"{D_imm + D_H/s:.3e} | {8*D_m*C/kappa:.3e}")
print(f"Correction coefficient of C/kappa = {coef_speciation:.3f}")
print(f"Depletion test K = {K_large:.1f}; C/N = {C_small/N:.1e}")
print(f"Coefficient of C/N: numerical {coef_oxygen:.4f}, "
      f"formula {coef_oxygen_pred:.4f}")
print(f"Decay-rate ratio at D_m q^2 = k_f s: {rate_ratio:.4f}")
print(f"Surface total water C_s = {C_s:.2e} cm^-3")
print(f"Exposure time = {t_end:.0f} s")
print(f"D_s = {D_s:.4f} um^2/s = {D_s*1e-8:.3e} cm^2/s")
print(f"Diffusion length sqrt(D_s t) = {depth_unit:.3f} um")
print(f"Similarity front eta_f = {eta_front:.4f}")
print(f"Front depth = {eta_front*depth_unit:.3f} um")
print(f"Uptake coefficient A = {uptake_coef:.4f}")
print("Depth in um | simulated C/C_s | similarity C/C_s")
for depth, simulated, predicted in profile_rows:
    print(f"{depth:.1f} | {simulated:.4f} | {predicted:.4f}")
print(f"Half-value depth: simulated {half_sim:.3f} um, "
      f"similarity {half_pred:.3f} um")
print(f"C/C_s at 1.1 front depths = {beyond:.2e}")
print(f"Simulated uptake = {uptake*1e-4:.4e} cm^-2")
print(f"Similarity uptake = {uptake_pred*1e-4:.4e} cm^-2")
print(f"Uptake difference = {100*(uptake/uptake_pred-1):.2f} percent")
print(f"Uptake at C_s/4 = {uptake_low*1e-4:.4e} cm^-2")
print(f"Uptake exponent in C_s = {exponent:.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
Bridging-oxygen density N = 5.00e+22 cm^-3; K = 0.20
kappa = 1.000e+22 cm^-3
D_m = 1.00 um^2/s; D_H = 1.0e-05 um^2/s
k_f = 100.0 s^-1; k_b = 1.00e-20 cm^3/s
Trapping length sqrt(D_m/k_f) = 0.100 um
Lower crossover C = 1.250e+16 cm^-3
Upper scale kappa/12 = 8.333e+20 cm^-3
Configuration sums: dm/dC, dimensionless
Independent: kappa = 1.0e+05; bound: K_p = 9.0
total molecules | independent | formula | bound pairs
  250 | 0.01940 | 0.01942 | 0.10000
 1000 | 0.07151 | 0.07152 | 0.10000
C, H, m in cm^-3; D values in um^2/s
C | H | m | D immobile OH | D with D_H | linear law
1.0e+16 | 2.000e+16 | 4.000e+10 | 8.000e-06 | 1.800e-05 | 8.000e-06
1.0e+18 | 1.999e+18 | 3.997e+14 | 7.990e-04 | 8.090e-04 | 8.000e-04
2.0e+19 | 3.969e+19 | 1.575e+17 | 1.563e-02 | 1.564e-02 | 1.600e-02
1.0e+20 | 1.926e+20 | 3.709e+18 | 7.152e-02 | 7.153e-02 | 8.000e-02
1.0e+21 | 1.531e+21 | 2.344e+20 | 3.798e-01 | 3.798e-01 | 8.000e-01
1.0e+22 | 7.808e+21 | 6.096e+21 | 7.575e-01 | 7.575e-01 | 8.000e+00
Correction coefficient of C/kappa = -11.984
Depletion test K = 100.0; C/N = 1.0e-04
Coefficient of C/N: numerical 1.3802, formula 1.3800
Decay-rate ratio at D_m q^2 = k_f s: 0.5020
Surface total water C_s = 2.00e+19 cm^-3
Exposure time = 3600 s
D_s = 0.0160 um^2/s = 1.600e-10 cm^2/s
Diffusion length sqrt(D_s t) = 7.589 um
Similarity front eta_f = 1.6161
Front depth = 12.266 um
Uptake coefficient A = 0.8875
Depth in um | simulated C/C_s | similarity C/C_s
3.0 | 0.8061 | 0.8088
6.0 | 0.5793 | 0.5845
9.0 | 0.3181 | 0.3249
Half-value depth: simulated 6.955 um, similarity 7.023 um
C/C_s at 1.1 front depths = 2.48e-08
Simulated uptake = 1.3362e+16 cm^-2
Similarity uptake = 1.3471e+16 cm^-2
Uptake difference = -0.81 percent
Uptake at C_s/4 = 1.6834e+15 cm^-2
Uptake exponent in C_s = 1.4943
ALL CHECKS PASSED
```
